# Visible Absorption by Electrons at M in Nitrogen-Doped 6H-SiC and 4H-SiC: verification in Python

```python
# Result under test: donor electrons in the lowest conduction band of SiC absorb
# visible light by rising to higher conduction bands; the absorption of 4H is
# weighted to the blue and that of 6H to the red, for E perpendicular to c and
# electrons starting at M. The 6H band is nearly flat from M towards L, so many of
# its electrons start elsewhere, and the full 6H spectrum is not tested here.
# The observed green of 6H and brownish tint of 4H are not reproduced: with every
# electron at M, the calculated 6H wafer is blue-cyan and the 4H wafer pinkish red.
# Symbols: q = k + G plane-wave vector, f oscillator strength, v = dH/dk velocity,
# N electron density, sigma cross-section, alpha = N sigma, M and L zone points.
# Level: LDA, GTH pseudopotentials; the screened potential of cubic SiC is
# transferred bilayer by bilayer to ideal 4H and 6H stackings.
# Atomic units inside the band calculation; eV, nm and cm in the output.
from itertools import permutations, product
import numpy as np
from scipy import constants as sc
from scipy.fft import fftn, ifftn, next_fast_len
from scipy.integrate import quad
from scipy.linalg import block_diag, eigh
from scipy.special import erf, gamma, spherical_jn
from pyscf.dft import libxc
from pyscf.pbc import gto

HARTREE = sc.value('Hartree energy in eV')
BOHR = sc.value('Bohr radius') * 1e10
HC = sc.h * sc.c / sc.e * 1e9
TWO_PI = 2 * np.pi
LATTICE_ANGSTROM = 4.36
A0 = LATTICE_ANGSTROM / BOHR
RISE = A0 / np.sqrt(3)                       # height of one bilayer
AXIS = np.ones(3) / np.sqrt(3)               # c axis in cubic coordinates
A1 = A0 / 2 * np.array([-1., 1., 0.])
A2 = A0 / 2 * np.array([0., -1., 1.])
SIDE = (2 * A1 + A2) / 3                     # sideways step between bilayers
FCC = np.array([A1, A2, SIDE + RISE * AXIS])
PAIR = [('Si', np.zeros(3)), ('C', 0.75 * RISE * AXIS)]
cell = gto.M(a=FCC * BOHR, atom=[[s, tuple(r * BOHR)] for s, r in PAIR],
             basis='gth-szv', pseudo='gth-pade', verbose=0)
PSEUDO = cell._pseudo


def radial_projector(l, i, radius, q):
    s = radius * q
    front = {(0, 0): 4 * np.sqrt(2), (0, 1): 8 * np.sqrt(2 / 15) * (3 - s**2),
             (1, 0): 8 / np.sqrt(3) * s}[(l, i)]
    return front * radius**1.5 * np.pi**1.25 * np.exp(-s**2 / 2)


def ion_local(symbol, g):
    charge, radius, coef = sum(PSEUDO[symbol][0]), PSEUDO[symbol][1], PSEUDO[symbol][3]
    assert len(coef) <= 2
    s2 = (g * radius)**2
    poly = sum(c * p for c, p in zip(coef, (1.0, 3 - s2)))
    return np.exp(-s2 / 2) * (-4 * np.pi * charge / g**2
                              + np.sqrt(8 * np.pi**3) * radius**3 * poly)


def projectors(q, g, atoms, volume):
    size = np.linalg.norm(q, axis=1)
    columns, strengths = [], []
    for symbol, position in atoms:
        phase = np.exp(-1j * (g @ position)) / np.sqrt(volume)
        for l, (radius, count, h) in enumerate(PSEUDO[symbol][5:]):
            if count == 0:
                continue
            radial = [radial_projector(l, i, radius, size) for i in range(count)]
            if l == 0:
                shapes = [np.sqrt(1 / (4 * np.pi))]
            else:
                shapes = [np.sqrt(3 / (4 * np.pi)) * q[:, a] / size for a in range(3)]
            for shape in shapes:
                columns += [phase * shape * part for part in radial]
                strengths.append(np.array(h, dtype=float).reshape(count, count))
    return np.array(columns).T, block_diag(*strengths)


def reciprocal(lattice):
    return TWO_PI * np.linalg.inv(lattice).T


def plane_waves(lattice, k, cutoff):
    top = [int(np.sqrt(2 * cutoff) * np.linalg.norm(a) / TWO_PI) + 2 for a in lattice]
    n = np.array(np.meshgrid(*[np.arange(-t, t + 1) for t in top],
                             indexing='ij')).reshape(3, -1).T
    q = k + n @ reciprocal(lattice)
    keep = (q * q).sum(1) < 2 * cutoff
    return n[keep], q[keep]


def difference_index(rows, cols, shape):
    i, j, k = [(rows[:, None, a] - cols[None, :, a]) % shape[a] for a in range(3)]
    return (i * shape[1] + j) * shape[2] + k


def full_hamiltonian(crystal, n, k):
    lattice, atoms, v = crystal
    g = n @ reciprocal(lattice)
    p, d = projectors(g + k, g, atoms, abs(np.linalg.det(lattice)))
    h = v.ravel()[difference_index(n, n, v.shape)] + p @ d @ p.conj().T
    return h + np.diag(((g + k)**2).sum(1) / 2)


def velocity(finals, initial, q, k, crystal, direction):
    lattice, atoms, _ = crystal
    volume, step = abs(np.linalg.det(lattice)), 1e-3
    p, d = projectors(q, q - k, atoms, volume)
    up = projectors(q + step * direction, q - k, atoms, volume)[0]
    down = projectors(q - step * direction, q - k, atoms, volume)[0]
    slope = (up - down) / (2 * step)
    moved = (q @ direction) * initial + slope @ (d @ (p.conj().T @ initial))
    moved = moved + p @ (d @ (slope.conj().T @ initial))
    return finals.conj().T @ moved


def cubic_potential(cutoff, mesh, start=None):
    """Self-consistent LDA potential of cubic SiC on a primitive-cell grid."""
    reach, volume = 2 * np.sqrt(2 * cutoff), abs(np.linalg.det(FCC))
    size = next_fast_len(2 * int(reach * np.linalg.norm(A1) / TWO_PI) + 2)
    shape, total_points = (size,) * 3, size**3
    line = np.rint(np.fft.fftfreq(size) * size).astype(int)
    m = np.array(np.meshgrid(line, line, line, indexing='ij')).reshape(3, -1).T
    g = m @ reciprocal(FCC)
    length = np.linalg.norm(g, axis=1)
    inside = length < reach + 1e-9

    def flat(n):
        return np.ravel_multi_index(tuple((n % size).T), shape)

    rotations = [np.diag(s) @ np.eye(3)[list(o)] for o in permutations(range(3))
                 for s in product([1, -1], repeat=3) if np.prod(s) == 1]
    maps = [flat(np.rint(g[inside] @ r.T @ FCC.T / TWO_PI).astype(int))
            for r in rotations]

    def symmetrise(f):
        out = np.zeros(total_points, complex)
        out[inside] = sum(f[i] for i in maps) / len(maps)
        return out

    def to_grid(f):
        return (ifftn(f.reshape(shape)) * total_points).real.ravel()

    def to_waves(f):
        return fftn(f.reshape(shape)).ravel() / total_points

    def electron_potential(density_waves):
        waves = symmetrise(density_waves)
        density = np.maximum(to_grid(waves), 1e-10)
        vxc = np.ravel(libxc.eval_xc('lda,pw', density, spin=0, deriv=1)[1][0])
        v = to_waves(vxc)
        v[1:] += 4 * np.pi * waves[1:] / length[1:]**2
        v[0] = 0
        return to_grid(symmetrise(v))

    some = inside & (length > 0)
    ion, guess = np.zeros(total_points, complex), np.zeros(total_points, complex)
    for symbol, position in PAIR:
        phase = np.exp(-1j * (g[some] @ position)) / volume
        ion[some] += ion_local(symbol, length[some]) * phase
        guess[some] += 4 * np.exp(-(1.3 * length[some])**2 / 4) * phase
    guess[0] = 8 / volume
    weights = {}
    for t in product(range(1, 2 * mesh, 2), repeat=3):
        key = min(tuple(sorted(t)), tuple(sorted(2 * mesh - x for x in t)))
        weights[key] = weights.get(key, 0) + 1 / mesh**3
    points = []
    for key, weight in weights.items():
        n, q = plane_waves(FCC, TWO_PI / A0 * np.array(key) / (2 * mesh), cutoff)
        p, d = projectors(q, q, PAIR, volume)
        fixed = p @ d @ p.conj().T + np.diag((q * q).sum(1) / 2)
        points.append((fixed, difference_index(n, n, shape), flat(n), weight))
    v = electron_potential(guess) if start is None else start
    old_v, old_r = [], []
    for _ in range(40):
        total = ion + to_waves(v)
        density = np.zeros(total_points)
        for fixed, index, where, weight in points:
            c = eigh(fixed + total[index], subset_by_index=[0, 3])[1]
            for band in range(4):
                box = np.zeros(total_points, complex)
                box[where] = c[:, band]
                psi = ifftn(box.reshape(shape)).ravel() * total_points
                density += 2 * weight * abs(psi)**2 / volume
        r = electron_potential(to_waves(density)) - v
        if abs(r).max() < 2e-4:
            return (FCC, PAIR, total.reshape(shape)), v
        new = v + 0.7 * r
        if old_v:
            dr = np.array([r - x for x in old_r[-6:]]).T
            dv = np.array([v - x for x in old_v[-6:]]).T
            new = new - (dv + 0.7 * dr) @ np.linalg.lstsq(dr, r, rcond=None)[0]
        old_v.append(v)
        old_r.append(r)
        v = new
    raise AssertionError('cubic potential did not converge')


def stacked_crystal(cubic, sites, smear=0.1):
    """Join cubic bilayers, turned or unturned, at the middle of the vertical bonds."""
    across, up, layers = 24, 24, len(sites)
    v = cubic[2]
    lines = [np.rint(np.fft.fftfreq(s) * s).astype(int) for s in v.shape]
    m = np.array(np.meshgrid(*lines, indexing='ij')).reshape(3, -1).T
    used = abs(v.ravel()) > 1e-13
    g = m[used] @ reciprocal(FCC)
    triple = np.array([A1, A2, 3 * RISE * AXIS])
    index = np.rint(g @ triple.T / TWO_PI).astype(int)
    shape = np.array([across, across, 3 * up])
    assert np.all(2 * abs(index).max(0) < shape)
    waves = np.zeros(tuple(shape), complex)
    waves[tuple((index % shape).T)] = v.ravel()[used]
    straight = (ifftn(waves) * waves.size).real
    back = (-np.arange(across)) % across
    turned = straight[back][:, back]
    z = np.arange(layers * up)
    result = np.zeros((across, across, layers * up))
    for j, site in enumerate(sites):
        forward = (sites[(j + 1) % layers] - site) % 3 == 1
        block = np.roll(straight if forward else turned,
                        (2 * across // 3 * site, across // 3 * site), axis=(0, 1))
        local = (z - j * up + up) % (layers * up) - up
        weight = (np.tanh((local / up - 0.375) / smear)
                  - np.tanh((local / up - 1.375) / smear)) / 2
        result += block[:, :, local % (3 * up)] * weight
    atoms = [(s, site * SIDE + j * RISE * AXIS + r)
             for j, site in enumerate(sites) for s, r in PAIR]
    lattice = np.array([A1, A2, layers * RISE * AXIS])
    return lattice, atoms, fftn(result) / result.size


CLASSES = [(1, 1), (1, -1), (-1, 1), (-1, -1)]    # signs under screw and mirror


def levels(crystal, cutoff, kz=0.0, count=20):
    """States on the line M-L, sorted by their screw and mirror signs."""
    lattice, atoms, v = crystal
    b = reciprocal(lattice)
    k = b[0] / 2 + kz * b[2]
    n, q = plane_waves(lattice, k, cutoff)
    table = np.full(tuple(2 * abs(n).max(0) + 3), -1)
    table[tuple(n.T)] = np.arange(len(n))

    def screw(x):
        return np.array([-1 - x[:, 0], -x[:, 1], x[:, 2]]).T

    mirrored = np.array([n[:, 0] + n[:, 1], -n[:, 1], n[:, 2]]).T
    images = np.array([np.arange(len(n))] + [table[tuple(x.T)] for x in
                      (screw(n), mirrored, screw(mirrored))])
    assert images.min() >= 0
    reps = np.where(images[0] == images.min(0))[0]
    p, d = projectors(q, q - k, atoms, abs(np.linalg.det(lattice)))
    left, flat_v = p[reps] @ d, v.ravel()
    blocks = [flat_v[difference_index(n[reps], n[im[reps]], v.shape)]
              + left @ p[im[reps]].conj().T for im in images]
    s = 1 - 2 * (n[reps, 2] % 2)
    energies, states = [], []
    for turn, mirror in CLASSES:
        factors = [np.ones(len(reps)), turn * s, mirror * np.ones(len(reps)),
                   turn * mirror * s]
        norm = sum(f * (im[reps] == reps) for f, im in zip(factors, images))
        keep = np.where(norm > 0.5)[0]
        h = sum(m * f for m, f in zip(blocks, factors))[np.ix_(keep, keep)]
        h = h / np.sqrt(np.outer(norm[keep], norm[keep]))
        h = h + np.diag((q[reps[keep]]**2).sum(1) / 2)
        e, c = eigh(h, subset_by_index=[0, count - 1])
        full = np.zeros((len(n), count), complex)
        for f, im in zip(factors, images):
            full[im[reps[keep]]] += (f[keep] / np.sqrt(4 * norm[keep]))[:, None] * c
        energies.append(e)
        states.append(full)
    return np.array(energies), states, q, k


def transitions(crystal, cutoff):
    """Lines from the lowest conduction state at M: energy in eV and f along x, y, c."""
    energies, states, q, k = levels(crystal, cutoff)
    occupied = 2 * len(crystal[1])
    order = np.argsort(energies.ravel())
    labels = [divmod(int(i), energies.shape[1]) for i in order[occupied:]]
    first = labels[0]
    initial = states[first[0]][:, first[1]]
    b1 = reciprocal(crystal[0])[0]
    directions = [b1 / np.linalg.norm(b1), A2 / np.linalg.norm(A2), AXIS]
    v = np.array([[velocity(s, initial, q, k, crystal, u) for s in states]
                  for u in directions])
    lines = []
    for c, r in labels[1:]:
        gap = energies[c, r] - energies[first]
        lines.append([gap * HARTREE, *(2 * abs(v[:, c, r])**2 / gap)])
    # allowed changes of (screw, mirror) sign for light along x, y and c
    turn, mirror = CLASSES[first[0]]
    wanted = [(-turn, mirror), (-turn, -mirror), (turn, mirror)]
    for a in range(3):
        for c in range(4):
            if CLASSES[c] != wanted[a]:
                assert abs(v[a, c]).max() < 1e-5
    return np.array(lines), first, labels[1:]


# pseudopotential transforms against radial quadrature
for symbol in ('Si', 'C'):
    data, g = PSEUDO[symbol], 1.7
    charge, radius = sum(data[0]), data[1]

    def short_part(r):
        local = charge / r * (1 - erf(r / np.sqrt(2) / radius))
        local += np.exp(-(r / radius)**2 / 2) * sum(
            c * (r / radius)**(2 * i) for i, c in enumerate(data[3]))
        return 4 * np.pi * r**2 * spherical_jn(0, g * r) * local
    direct = quad(short_part, 1e-12, 9)[0] - 4 * np.pi * charge / g**2
    assert abs(direct - ion_local(symbol, g)) < 1e-6
    for l, (radius_l, number, _) in enumerate(data[5:]):
        for i in range(number):
            power = l + (4 * i + 3) / 2
            scale = np.sqrt(2 / gamma(power)) / radius_l**power
            direct = quad(lambda r: 4 * np.pi * r**2 * spherical_jn(l, g * r) * scale
                          * r**(l + 2 * i) * np.exp(-(r / radius_l)**2 / 2), 0, 9)[0]
            assert abs(direct - radial_projector(l, i, radius_l, g)) < 1e-6

HIGH, LOW = 16.0, 12.0
STACKS = {'4H': (2, 0, 1, 0), '6H': (0, 1, 2, 0, 2, 1)}
cubic_high, _ = cubic_potential(HIGH, 2)
cubic_low, v_low = cubic_potential(LOW, 2)
cubic_dense, _ = cubic_potential(LOW, 4, v_low)

# cubic crystal in a three-bilayer cell: same energies, and dark folded transitions
folded = stacked_crystal(cubic_low, (0, 1, 2))
b3 = reciprocal(folded[0])
k_m = b3[0] / 2
n3, q3 = plane_waves(folded[0], k_m, LOW)
e3, c3 = eigh(full_hamiltonian(folded, n3, k_m), subset_by_index=[0, 23])
primitive = []
for j in range(3):
    kj = k_m + j * b3[2]
    nj, _ = plane_waves(FCC, kj, LOW)
    primitive += list(eigh(full_hamiltonian(cubic_low, nj, kj), eigvals_only=True,
                           subset_by_index=[0, 15]))
fold_error = abs(np.sort(primitive)[:20] - e3[:20]).max() * HARTREE
assert fold_error < 0.005
origin = (2 * n3[:, 0] + n3[:, 1] + n3[:, 2]) % 3
parts = np.array([(abs(c3[origin == j])**2).sum(0) for j in range(3)])
home = parts[:, 12].argmax()
assert parts[home, 12] > 0.99
f_cubic = sum(2 * abs(velocity(c3[:, 13:], c3[:, 12], q3, k_m, folded, u))**2
              for u in np.eye(3)) / (e3[13:] - e3[12])
same = parts[home, 13:] > 0.5
dark, bright = f_cubic[~same].max(), f_cubic[same].max()
assert dark < 1e-5 and bright > 1e-3
cubic_line = (e3[13:] - e3[12])[same][f_cubic[same].argmax()] * HARTREE

# velocity operator against the slope of a band at a general point
k_gen = np.array([0.31, 0.17, 0.20]) @ b3
n_gen, q_gen = plane_waves(folded[0], k_gen, 7.0)
c_gen = eigh(full_hamiltonian(folded, n_gen, k_gen), subset_by_index=[12, 12])[1]
shifted = [eigh(full_hamiltonian(folded, n_gen, k_gen + s * AXIS), eigvals_only=True,
                subset_by_index=[12, 12])[0] for s in (1e-3, -1e-3)]
slope = (shifted[0] - shifted[1]) / 2e-3
assert abs(velocity(c_gen, c_gen[:, 0], q_gen, k_gen, folded, AXIS)[0] - slope) < 1e-4

# symmetry blocks against one full diagonalization
trial = stacked_crystal(cubic_low, STACKS['4H'])
e_blocks, _, _, k_trial = levels(trial, 7.0)
n_trial, _ = plane_waves(trial[0], k_trial, 7.0)
e_full = eigh(full_hamiltonian(trial, n_trial, k_trial), eigvals_only=True,
              subset_by_index=[0, 19])
assert abs(np.sort(e_blocks.ravel())[:20] - e_full).max() < 1e-6

# area of the cross-section against a classical damped oscillator in thin gas
AREA = np.pi * sc.e * sc.hbar / (2 * sc.epsilon_0 * sc.m_e * sc.c) * 1e4  # cm2 eV
ev = np.arange(0.001, 60, 0.001)
thin = 1e22
plasma2 = thin * sc.e**2 / (sc.epsilon_0 * sc.m_e) * (sc.hbar / sc.e)**2
eps = 1 + plasma2 / (2.0**2 - ev**2 - 0.05j * ev)
gas = 2 * ev * sc.e / sc.hbar / sc.c * np.sqrt(eps).imag / thin * 1e4
assert abs(gas.sum() * 0.001 / AREA - 1) < 0.01

# wafer, line width and colour
N_CM3, THICK_CM, INDEX, WIDTH = 5e18, 0.035, 2.7, 0.30
wave = np.arange(380.0, 731.0, 2.0)


def profile(energy, centre):
    sd = WIDTH / np.sqrt(8 * np.log(2))
    return np.exp(-((energy - centre) / sd)**2 / 2) / (sd * np.sqrt(TWO_PI))


def absorption(lines, nm):
    return sum(N_CM3 * AREA / INDEX * (fx + fy) / 2 * profile(HC / nm, e)
               for e, fx, fy, _ in lines)


def lobe(centre, below, above):
    return np.exp(-((wave - centre) / np.where(wave < centre, below, above))**2 / 2)


EYE = np.array([1.056 * lobe(599.8, 37.9, 31.0) + 0.362 * lobe(442.0, 16.0, 26.7)
                - 0.065 * lobe(501.1, 20.4, 26.2),
                0.821 * lobe(568.8, 46.9, 40.5) + 0.286 * lobe(530.9, 16.3, 31.1),
                1.217 * lobe(437.0, 11.8, 36.0) + 0.681 * lobe(459.0, 26.0, 13.8)])
TO_RGB = np.array([[3.2406, -1.5372, -0.4986], [-0.9689, 1.8758, 0.0415],
                   [0.0557, -0.2040, 1.0570]])


def colour(transmission):
    seen = EYE @ transmission / EYE.sum(1)
    return TO_RGB @ (seen * np.array([0.9505, 1.0, 1.0890]))


assert abs(colour(np.ones(len(wave))) - 1).max() < 0.01
print('INPUT cubic lattice constant %.2f A (rough)' % LATTICE_ANGSTROM)
print('INPUT N %.1e cm^-3, thickness %.2f mm' % (N_CM3, THICK_CM * 10))
print('INPUT refractive index %.1f, line FWHM %.2f eV' % (INDEX, WIDTH))
print('Cutoffs: main %.0f, check %.0f hartree' % (HIGH, LOW))
print('Cubic: folding error %.5f eV' % fold_error)
print('Cubic at check cutoff: strongest line %.2f eV, f %.3f' % (cubic_line, bright))
print('Cubic: largest f between different k %.1e' % dark)
print('Area of cross-section for f=1, n=1: %.3e cm2 eV' % AREA)

ratios, colours = {}, {}
for name, sites in STACKS.items():
    lines, first, labels = transitions(stacked_crystal(cubic_high, sites), HIGH)
    across_c = (lines[:, 1] + lines[:, 2]) / 2
    window = (lines[:, 0] > 0.1) & (lines[:, 0] < 3.6)
    for i in np.argsort(-across_c * window)[:4]:
        print('%s E perp c: %.2f eV = %.0f nm, f %.4f'
              % (name, lines[i, 0], HC / lines[i, 0], across_c[i]))
    for i in np.argsort(-lines[:, 3] * window)[:2]:
        print('%s E par c: %.2f eV, f %.4f' % (name, lines[i, 0], lines[i, 3]))
    visible = (lines[:, 0] > 1.7) & (lines[:, 0] < 3.1)
    main = int(np.argmax(across_c * visible))
    assert visible[main] and across_c[main] > 1e-5
    print('%s main visible line %.3f eV' % (name, lines[main, 0]))

    def main_energy(cubic, smear=0.1, kz=0.0):
        e = levels(stacked_crystal(cubic, sites, smear), LOW, kz)[0]
        return (e[labels[main]] - e[first]) * HARTREE

    base = main_energy(cubic_low)
    cut_shift = lines[main, 0] - base
    mesh_shift = main_energy(cubic_dense) - base
    joint_shift = main_energy(cubic_low, smear=0.16) - base
    line_shift = main_energy(cubic_low, kz=0.25) - base
    assert abs(cut_shift) < 0.25 and abs(mesh_shift) < 0.1 and abs(joint_shift) < 0.2
    print('%s shifts: cutoff %+.3f, k mesh %+.3f eV' % (name, cut_shift, mesh_shift))
    print('%s shifts: joint %+.3f, halfway M-L %+.3f eV'
          % (name, joint_shift, line_shift))
    blue, green, red = [absorption(lines, x) for x in (460.0, 530.0, 620.0)]
    ratios[name] = blue / red
    print('%s alpha at 460, 530, 620 nm: %.2f %.2f %.2f cm^-1'
          % (name, blue, green, red))
    print('%s alpha ratio 460/620 nm: %.3g' % (name, ratios[name]))
    for factor in (1, 3):
        rgb = colour(np.exp(-absorption(lines, wave) * THICK_CM * factor))
        colours[name, factor] = rgb
        print('%s linear RGB at %.2f mm: %.3f %.3f %.3f'
              % (name, THICK_CM * 10 * factor, *rgb))
assert ratios['4H'] > ratios['6H']
assert (colours['4H', 3][0] / colours['4H', 3][2]
        > colours['6H', 3][0] / colours['6H', 3][2])

# colours left by one band at each rough observed centre, peak optical depth one
for name, centre, lost in (('4H', 460.0, 2), ('6H', 620.0, 0)):
    depth = profile(HC / wave, HC / centre) / profile(0.0, 0.0)
    rgb = colour(np.exp(-depth))
    assert rgb.argmin() == lost
    print('%s rough observed %.0f nm = %.2f eV' % (name, centre, HC / centre))
    print('%s one-band linear RGB: %.3f %.3f %.3f' % (name, *rgb))

# effects outside the line model, with rough transport values and every donor
# taken as ionized, which makes the Drude absorption an upper estimate
MASS, MOBILITY, DONOR, VALLEYS, TEMP = 0.4, 50.0, 0.1, 3, 300.0
mass, density = MASS * sc.m_e, N_CM3 * 1e6
tau = MOBILITY * 1e-4 * mass / sc.e
drude = []
for nm in (460.0, 620.0):
    omega = TWO_PI * sc.c / (nm * 1e-9)
    eps = INDEX**2 - density * sc.e**2 / (sc.epsilon_0 * mass) / (
        omega**2 + 1j * omega / tau)
    drude.append(2 * omega / sc.c * np.sqrt(eps).imag / 100)
assert 0 < drude[0] < drude[1]
filling = (sc.hbar**2 * (3 * np.pi**2 * density / VALLEYS)**(2 / 3)
           / (2 * mass) / sc.e)
print('INPUT rough mass %.1f m_e, mobility %.0f cm2/Vs' % (MASS, MOBILITY))
print('Drude alpha at 460, 620 nm: %.2f %.2f cm^-1' % tuple(drude))
print('Band filling at 0 K, %d valleys: %.3f eV' % (VALLEYS, filling))
print('Thermal energy at %.0f K: %.3f eV' % (TEMP, sc.k * TEMP / sc.e))
print('Rough donor depth %.1f eV moves 620 nm to %.0f nm'
      % (DONOR, HC / (HC / 620.0 + DONOR)))
print('every check passed')
```

It prints:

```
INPUT cubic lattice constant 4.36 A (rough)
INPUT N 5.0e+18 cm^-3, thickness 0.35 mm
INPUT refractive index 2.7, line FWHM 0.30 eV
Cutoffs: main 16, check 12 hartree
Cubic: folding error 0.00000 eV
Cubic at check cutoff: strongest line 2.75 eV, f 0.130
Cubic: largest f between different k 1.0e-26
Area of cross-section for f=1, n=1: 1.098e-16 cm2 eV
4H E perp c: 2.48 eV = 500 nm, f 0.0930
4H E perp c: 3.58 eV = 346 nm, f 0.0147
4H E perp c: 2.98 eV = 416 nm, f 0.0000
4H E perp c: 1.91 eV = 650 nm, f 0.0000
4H E par c: 1.91 eV, f 0.3166
4H E par c: 2.98 eV, f 0.0022
4H main visible line 2.480 eV
4H shifts: cutoff +0.011, k mesh -0.007 eV
4H shifts: joint +0.007, halfway M-L -0.163 eV
4H alpha at 460, 530, 620 nm: 14.15 32.24 0.05 cm^-1
4H alpha ratio 460/620 nm: 289
4H linear RGB at 0.35 mm: 1.324 0.481 0.693
4H linear RGB at 1.05 mm: 1.377 0.228 0.498
6H E perp c: 1.86 eV = 667 nm, f 0.1023
6H E perp c: 0.15 eV = 8213 nm, f 0.0312
6H E perp c: 2.51 eV = 494 nm, f 0.0215
6H E perp c: 3.41 eV = 364 nm, f 0.0128
6H E par c: 1.11 eV, f 1.7214
6H E par c: 3.54 eV, f 0.8324
6H main visible line 1.858 eV
6H shifts: cutoff -0.020, k mesh -0.004 eV
6H shifts: joint +0.002, halfway M-L -0.260 eV
6H alpha at 460, 530, 620 nm: 4.72 5.68 35.00 cm^-1
6H alpha ratio 460/620 nm: 0.135
6H linear RGB at 0.35 mm: 0.343 0.818 0.887
6H linear RGB at 1.05 mm: 0.101 0.548 0.727
4H rough observed 460 nm = 2.70 eV
4H one-band linear RGB: 1.070 0.972 0.485
6H rough observed 620 nm = 2.00 eV
6H one-band linear RGB: 0.219 0.862 1.032
INPUT rough mass 0.4 m_e, mobility 50 cm2/Vs
Drude alpha at 460, 620 nm: 2.58 4.68 cm^-1
Band filling at 0 K, 3 valleys: 0.013 eV
Thermal energy at 300 K: 0.026 eV
Rough donor depth 0.1 eV moves 620 nm to 590 nm
every check passed
```
